# Film thickness at the bottom of a deep hole

## A hole that starves although almost nothing sticks

A cylindrical hole 100 nm wide and 2000 nm deep is lined with TiO2 from a vapour whose molecules stick to the wall in one hit out of a thousand. When the film just inside the mouth is 5.00 nm thick, the diffusion model derived below gives only 3.01 nm at the bottom. The other 999 hits return the molecule to the gas, and yet two fifths of the growth is lost on the way down.

The explanation lies in how many hits a molecule makes before it gets far. With $d$ the diameter, $L$ the depth, $a=L/d$ the aspect ratio and $s$ the sticking probability per hit, the result is

$$\frac{\text{wall growth at the bottom}}{\text{wall growth at the mouth}}=\operatorname{sech}\varphi,\qquad \varphi=a\sqrt{3s}.$$

This is a limit law, approached as $s\to0$ at fixed $\varphi$.

## Assumptions

The axis runs from the mouth, $z=0$, to the closed end, $z=L$.

- Molecules collide with surfaces and not with each other (the Knudsen regime).
- A molecule that does not stick leaves in a random direction by the cosine law, with no memory of its arrival.
- Temperature and $s$ are uniform, and $s$ does not depend on gas density. Growth is then first order in density. Self-limiting growth, as in atomic layer deposition, is outside the model.
- The bottom face reflects diffusely and does not react.
- The film is thin compared with $d$, and the gas is in a steady state.

"Mouth" means the wall just inside the hole, not the flat surface outside.

## How often a molecule hits the wall

Let $n$ be the gas density, $m$ the molecular mass and $\sigma=\sqrt{kT/m}$ the spread of one velocity component. The one-way flux onto a surface is

$$n\int_0^\infty v_x\,\frac{e^{-v_x^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,dv_x=\frac{n\sigma}{\sqrt{2\pi}}.$$

The mean speed is

$$v=\sqrt{\frac{2}{\pi}}\,\frac1{\sigma^3}\int_0^\infty u^3e^{-u^2/2\sigma^2}du=\sqrt{\frac2\pi}\,\frac{2\sigma^4}{\sigma^3}=\sqrt{\frac{8}{\pi}}\,\sigma .$$

Inserting $\sigma=v\sqrt{\pi/8}$ turns the flux into $nv/4$.

A unit length of hole has wall area $\pi d$ and contains $n\pi d^2/4$ molecules. The hit rate per molecule is therefore

$$\frac{(nv/4)\,\pi d}{n\,\pi d^2/4}=\frac{v}{d}.$$

## How far one flight goes

Take a molecule leaving the wall along a unit vector with components $u_n$ (inward normal), $u_t$ (tangential) and $u_z$ (axial). After a path $l$ its position in the cross-section is $(lu_n,\,lu_t)$, measured from the starting point. The circular wall is centred at $(d/2,0)$, so the next hit satisfies

$$\left(lu_n-\tfrac d2\right)^2+l^2u_t^2=\tfrac{d^2}{4}
\;\Rightarrow\; l^2(u_n^2+u_t^2)=l\,u_n d .$$

Dividing by $l\neq0$ and using $u_n^2+u_t^2=1-u_z^2$,

$$l=\frac{d\,u_n}{1-u_z^2},\qquad x=l\,u_z ,$$

where $x$ is the axial step.

The cosine law weights directions by $u_n\,d\Omega/\pi$. Write $u_z=\cos\alpha$ and $u_n=\sin\alpha\cos\beta$, with $0<\alpha<\pi$, $-\pi/2<\beta<\pi/2$ and $d\Omega=\sin\alpha\,d\alpha\,d\beta$. Then $l=d\cos\beta/\sin\alpha$, and

$$\langle l\rangle=\frac d\pi\int_0^\pi\sin\alpha\,d\alpha\int_{-\pi/2}^{\pi/2}\cos^2\beta\,d\beta=\frac d\pi\cdot2\cdot\frac\pi2=d .$$

This agrees with the hit rate. Molecules leave with speeds weighted by speed, so their mean inverse speed is $1/v$ and the mean flight time is $d/v$.

For the axial step, $x^2=d^2\cos^2\beta\cos^2\alpha/\sin^2\alpha$. The weight $u_n$ and the solid angle supply $\sin^2\alpha\cos\beta$, which cancels the denominator:

$$\langle x^2\rangle=\frac{d^2}{\pi}\int_0^\pi\cos^2\alpha\,d\alpha\int_{-\pi/2}^{\pi/2}\cos^3\beta\,d\beta=\frac{d^2}{\pi}\cdot\frac\pi2\cdot\frac43=\frac{2d^2}{3}.$$

Direct numerical averaging over directions gives $\langle l\rangle/d=1.000000$ and $\langle x^2\rangle/d^2=0.666667$.

## The diffusivity

Upward and downward steps are equally likely, so $\langle x\rangle=0$. Re-emission has no memory, so the cross terms between different steps average to zero and the squares add. In a long time $t$ a molecule makes $vt/d$ steps. Setting the mean-square displacement equal to $2Dt$ gives

$$2Dt=\frac{vt}{d}\cdot\frac{2d^2}{3}\quad\Rightarrow\quad D=\frac{vd}{3}.$$

The description needs many steps before sticking and a density that changes little over one diameter. Both follow from small $s$, as the next result shows. The hole must also be many diameters deep, so that the regions near its two ends matter little.

A molecule survives for a mean time $\tau=d/(sv)$, that is, $1/s$ hits. The corresponding diffusion length is

$$\ell=\sqrt{D\tau}=\sqrt{\frac{vd}{3}\cdot\frac{d}{sv}}=\frac{d}{\sqrt{3s}} .$$

In the example $\sqrt{3s}=0.05477$, so $\ell$ is about 18 diameters. A thousand steps give a root-mean-square displacement of only about 26 diameters, because a random walk advances as the square root of the number of steps. The hole is 20 diameters deep, comparable with both lengths, which is why its bottom is short of vapour. The parameter $\varphi$ is simply $L/\ell$.

## Balance on a slice

The net flux towards the bottom is $J=-Dn'$. In a steady state, what enters a slice of thickness $dz$ and does not leave it has stuck to its wall:

$$\frac{\pi d^2}{4}\,[J(z)-J(z+dz)]=\pi d\,dz\;\frac{s\,n v}{4}.$$

Since $J(z)-J(z+dz)=Dn''\,dz$, inserting $D$ gives

$$\frac{\pi d^2}{4}\cdot\frac{vd}{3}\,n''=\frac{\pi d\,s v}{4}\,n .$$

Multiplying by $12/(\pi v d^3)$,

$$n''=\frac{3s}{d^2}\,n=\frac{n}{\ell^2}.$$

The speed has cancelled: faster molecules travel sooner but also hit sooner. At fixed geometry, temperature and molecular mass can change the ratio only through $s$.

## Solution and limits

The general solution is

$$n=A\cosh\frac{L-z}{\ell}+B\sinh\frac{L-z}{\ell}.$$

No molecules are lost through the bottom face, so $n'(L)=-B/\ell=0$ and $B=0$. With $n(0)=n_0$ one has $A=n_0/\cosh\varphi$, and

$$\frac{n(z)}{n_0}=\frac{\cosh[(L-z)/\ell]}{\cosh\varphi}.$$

The growth rate is $s\,nv/4$ times the solid volume added per stuck molecule. Everything except $n$ is the same along the wall, so the growth ratio is $n(L)/n_0=\operatorname{sech}\varphi$.

For small $\varphi$, $\cosh\varphi\approx1+\varphi^2/2$ gives

$$\operatorname{sech}\varphi\approx1-\tfrac32\,s\,a^2 .$$

In this approximation the deficit grows as the square of the aspect ratio and linearly with $s$. It needs a deep hole as well as a small $s$: for very small $s$ the deficit found by following flights is about 6 % larger than this at $a=20$ and 16 % larger at $a=5$. For large $\varphi$ the formula tends to $2e^{-\varphi}$. At any given $s$, however, the model itself fails once the hole is deep enough, as discussed below.

For a required ratio $r$, inversion gives $a\sqrt{3s}=\operatorname{arcosh}(1/r)$. For $r=0.9$ the right side is

$$\ln\!\left(1.1111+\sqrt{1.1111^2-1}\right)=0.467 .$$

At $s=0.001$ this allows $a=0.467/0.05477=8.53$. At $a=20$ it requires $s=(0.467/20)^2/3=1.82\times10^{-4}$. These figures belong to the diffusion limit. Following the flights themselves, as done below, gives ratios of about 0.890 and 0.894 for these two cases, and at $s=0.001$ a ratio of 0.9 allows only $a\approx8.1$.

## The TiO2 example

The precursor is titanium tetraisopropoxide, with molar mass 284.2 g/mol, at 550 K and 0.01 Torr in a total pressure of 1 Torr. With $s=0.001$,

$$\varphi=20\times0.05477=1.095,\qquad \cosh\varphi=1.6625,\qquad \operatorname{sech}\varphi=0.6015 .$$

A 5.00 nm film at the mouth goes with $5.00\times0.6015=3.01$ nm at the bottom. At half depth the factor is $\cosh(\varphi/2)/\cosh\varphi$, which gives 3.47 nm. Of the total loss of 1.99 nm, 1.53 nm occurs in the upper half. The gradient is steepest at the mouth because all the vapour for the hole must pass there.

The mean speed is 202.4 m/s, so

$$D=\frac{202.4\ \text{m/s}\times100\ \text{nm}}{3}=0.0675\ \text{cm}^2/\text{s}.$$

The time $L^2/D$ is 0.59 µs. The growth rate follows from the flux $nv/4$ with $n=p/kT$, one TiO2 unit per stuck molecule and a film density of 3.8 g/cm³. If the density just inside the mouth equals that outside, it is 0.310 nm/s, and 5 nm takes 16.1 s. The slightly lower flux found below for the wall at the mouth lengthens this to about 16.5 s. The gas therefore adjusts to the slowly changing hole almost at once, which justifies the steady state.

## A reacting bottom face

If the bottom face has the same $s$, the flux arriving there must equal the rate of sticking:

$$-\frac{vd}{3}\,n'(L)=\frac{sv}{4}\,n(L)\quad\Rightarrow\quad n'(L)=-\frac{3s}{4d}\,n(L).$$

In the general solution $n(L)=A$ and $n'(L)=-B/\ell$, so

$$\frac BA=\frac{3s\,\ell}{4d}=\frac{3s}{4\sqrt{3s}}=\frac{\sqrt{3s}}{4}.$$

Dividing $n(L)=A$ by $n(0)=A\cosh\varphi+B\sinh\varphi$ gives

$$\frac{n(L)}{n(0)}=\frac{1}{\cosh\varphi+\frac{\sqrt{3s}}4\sinh\varphi}.$$

The example gives 0.5950 instead of 0.6015, a reduction of 1.1 %. The effect is small because the bottom has the area of a strip of wall only $d/4$ high.

## A description without diffusion

The diffusion equation can be tested by following flights between surfaces. Lengths are now in diameters.

First, let $G(X)$ be the fraction of molecules leaving one cross-section by the cosine law that reach another at distance $X$ without touching the wall. Both disks fit on one sphere of radius $\rho=\tfrac12\sqrt{1+X^2}$. Between two points inside a sphere the chord is $2\rho\cos\theta$, with the same angle $\theta$ to the normal at both ends. The cosine-law probability per unit area is therefore

$$\frac{\cos^2\theta}{\pi(2\rho\cos\theta)^2}=\frac1{4\pi\rho^2},$$

which is uniform. Rays crossing both disks are the rays joining the two spherical caps behind them. Each cap has height $h=\rho-X/2$ and area $2\pi\rho h$. Equating the exchange between disks to that between caps,

$$\frac\pi4\,G=\frac{(2\pi\rho h)^2}{4\pi\rho^2}=\pi h^2\;\Rightarrow\; G(X)=4h^2=\left(\sqrt{X^2+1}-X\right)^2 .$$

Next, cut the wall into rings of height $\Delta$. A ring has $4\Delta$ times the area of a disk, and area times view fraction is equal in both directions. A ring whose nearer edge is at distance $X$ from a disk therefore sends to it the fraction

$$g(X)=\frac{G(X)-G(X+\Delta)}{4\Delta}.$$

What lands on another ring, $k$ places away, has passed its near plane and not its far plane: $F_k=g((k-1)\Delta)-g(k\Delta)$. What returns to the same ring is $F_0=1-2g(0)$.

Let $\Phi_i$ be the hits per area on ring $i$ and $\Phi_b$ those on the bottom, relative to a flat surface outside. With mouth fractions $g_i$ and bottom fractions $b_i$,

$$\Phi_i=g_i+(1-s)\sum_jF_{|i-j|}\Phi_j+b_i\Phi_b,$$

$$\Phi_b=G(a)+(1-s)\sum_j4\Delta\,b_j\Phi_j .$$

These linear equations contain no diffusivity. They treat the bottom face as one uniform zone, and the calculations use $\Delta=0.05$.

Random tracing of 200,000 molecules for $a=5$, $s=0.1$ tests the equations. The fraction of entering molecules deposited in the top fifth of the wall is 0.2238 by tracing and 0.2233 by the ring equations. In the lowest fifth the two values are 0.0383 and 0.0377.

At fixed $\varphi=1$ the diffusion law predicts $\operatorname{sech}1=0.64805$. The ring equations give:

| $s$ | $a$ | bottom/mouth | relative deviation from sech 1 |
|---|---|---|---|
| $10^{-3}$ | 18.3 | 0.63396 | −2.17 % |
| $10^{-4}$ | 57.7 | 0.64191 | −0.95 % |
| $10^{-5}$ | 182.6 | 0.64563 | −0.37 % |

The deviation shrinks as $s$ falls, as a limit law requires. The table compares end rings of height 0.05. With finer resolution, and evaluated at the very ends of the wall, the deviations are −2.31, −1.01 and −0.41 %. They shrink by factors of about 2.3 and 2.5 per decade, somewhat less than the $\sqrt{10}$ of a pure $\sqrt s$ law.

For the TiO2 hole itself the ballistic bottom-to-mouth ratio is 0.5877, which is 2.3 % below the diffusion value. The wall at the mouth receives 0.9738 of the flux on the flat top surface, because part of its view is the depleted interior. Measured against the top surface, the bottom growth is $0.9738\times0.5877=0.5723$. Finer rings shift these values by up to about 0.001. The choice of reference thus matters more here than the reaction on the bottom face.

## Where the exponential fails

Take the same aspect ratio, 20, but $s=0.1$. Then $\varphi=10.95$ and $\operatorname{sech}\varphi=3.5\times10^{-5}$. The ballistic ratio is about $1.9\times10^{-3}$, some fifty times larger.

Here $\ell$ is less than two diameters, so the density changes strongly over a single flight. Some molecules also fly from the mouth straight to the deep part of the hole. For large $X$, $\sqrt{X^2+1}-X\approx1/(2X)$, so $G(a)\approx1/(4a^2)$. This supply falls as a power of depth, and a power eventually exceeds an exponential.

When direct flight from the mouth to the lower half and the bottom face is blocked in the ring equations, only about 0.18 of the bottom wall flux remains. Most of the supply therefore comes from molecules whose first flight from the mouth ends in the lower half or on the bottom face. Very few of them land directly on the wall at the bottom; most reach it after being re-emitted from another surface, chiefly the bottom face. The sech law should not be used to predict such faint deposits.

## Changing diameter and other neglected effects

If the diameter varies slowly with depth, the slice balance holds with local values:

$$\frac{d}{dz}\!\left[\frac{\pi d^2}{4}\,\frac{vd}{3}\,n'\right]=\frac{\pi d\,sv}{4}\,n
\;\Rightarrow\;(d^3n')'=3s\,d\,n .$$

Transport scales as $d^3$ but wall loss only as $d$, so narrowing in the upper part, through which most of the vapour must pass, starves the bottom. Narrowing confined to the lower part can do the opposite, because little flux passes there and the smaller wall consumes less. In the example a straight taper to 80 nm over only the lowest quarter raises the ratio from 0.6015 to about 0.609. Numerical solution gives two cases in which the upper part narrows:

- The growing film narrows the mouth from 100 to 90 nm. When the mouth film reaches 5 nm, the thickness ratio is 0.578.
- A straight taper to 80 nm at the bottom, with a thin film, also gives 0.578.

The equality is a coincidence of the chosen numbers. Each effect lowers the ratio by about 4 %.

Two further effects are smaller. A molecule about 0.8 nm across has its centre confined to a tube 99.2 nm wide, which gives 0.597. For gas collisions, the mean free path $\lambda$ at 1 Torr is about 20,000 nm if every gas molecule is given that same size and the same mass. Adding the resistances of wall and gas collisions, with gas diffusivity $v\lambda/3$, multiplies $\varphi$ by $\sqrt{1+d/\lambda}$ and gives 0.600.

A factor of two in the sticking probability outweighs all of these. At fixed geometry, the diffusion model gives a ratio of 0.760 when $s$ is halved and 0.406 when it is doubled; following flights gives about 0.75 and 0.39.

## The real process

TiO2 can be grown thermally from this precursor, and it is of interest as a capacitor dielectric because of its high permittivity. The temperature, pressures and film density above are rough typical values. The sticking probability is a chosen round number: the real one depends strongly on temperature and surface condition, so 0.60 is an illustration and not a forecast for a particular reactor. Holes in memory capacitors can be narrower and have larger aspect ratios than the one considered here. If they are lined by atomic layer deposition, its self-limiting growth breaks the first-order assumption and needs a different model. An etched hole can also be tapered, and the taper considered here moves the ratio from 0.60 to 0.58. Saturation of the surface, blocking of sites by by-products and depletion of the gas above the wafer are not included, and their size is not estimated here. The numerical output below lists the values used.

## Table of computed values

```
mean chord / d: 1.000000
mean square axial step / d^2: 0.666667
ray tracing, a=5, s=0.1, 200000 molecules
  deposited per fifth, traced: [0.2238 0.1189 0.0701 0.0457 0.0383]
  deposited per fifth, rings:  [0.2233 0.12   0.0698 0.0457 0.0377]
  first flight to bottom: 0.00967, G(5): 0.00980
limit at phi=1, sech(1) = 0.64805
  s=1e-03 a=18.3 ballistic ratio=0.63396 deviation=-2.17 %
  s=1e-04 a=57.7 ballistic ratio=0.64191 deviation=-0.95 %
  s=1e-05 a=182.6 ballistic ratio=0.64563 deviation=-0.37 %
diameter 100 nm, depth 2000 nm, a = 20
sticking probability s = 0.0010
temperature 550 K
precursor pressure 0.01 Torr, total 1.0 Torr
precursor molar mass 284.2 g/mol
film density 3.8 g/cm3, molecule size 0.8 nm
sqrt(3s) = 0.05477, phi = 1.0954
cosh(phi) = 1.6625, sech(phi) = 0.6015
film at mouth 5.00 nm
film at half depth 3.47 nm
film at bottom 3.01 nm
mean speed 202.4 m/s
Knudsen diffusivity 0.0675 cm2/s
growth rate at mouth 0.310 nm/s
deposition time 16.1 s
diffusion time L^2/D 0.59 us
mean free path at total pressure 20031 nm
a for ratio 0.9: 8.53
s for ratio 0.9 at a=20: 1.82e-04
ratio with one neglected effect restored:
  reacting bottom, diffusion: 0.5950
  ballistic, bottom/mouth: 0.5877
  ballistic, mouth/top surface: 0.9738
  ballistic, bottom/top surface: 0.5723
  ballistic, reacting bottom: 0.5810
  narrowing by the film: 0.5784
  taper to 80 nm: 0.5783
  finite molecule size: 0.5973
  gas collisions: 0.6002
  s halved: 0.7603
  s doubled: 0.4065
large phi: s=0.1, a=20, phi=10.95
  sech(phi) = 3.50e-05
  ballistic bottom/mouth = 1.87e-03
  share left, direct flight blocked: 0.181
```
